# Tilt symmetry and scaling exponents in Kardar-Parisi-Zhang growth: a program that tests the result

```python
"""
Result under test: the KPZ equation
    dh/dt = nu*Laplacian(h) + (lam/2)*|grad h|^2 + eta
keeps its form under h'(x,t) = h(x + lam*eps*t, t) + eps.x + lam*eps^2*t/2.
For noise white in time this protects lam under coarse-graining, so a scaling
state with finite nonzero lam has alpha + z = 2.
h: height; nu: smoothing; lam: nonlinear coefficient; eps or u: added slope;
eta: noise with correlation 2*D*delta(x-x')*delta(t-t');
alpha: roughness exponent; z: dynamic exponent; beta = alpha/z.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad


# ---------- symbolic tests ----------
def symbolic_tests():
    x, y, t, nu, lam, e1, e2 = sp.symbols("x y t nu lam e1 e2")

    def required_noise(height, smoothing, coupling):
        hx, hy = sp.diff(height, x), sp.diff(height, y)
        return (sp.diff(height, t)
                - smoothing * (sp.diff(hx, x) + sp.diff(hy, y))
                - coupling * (hx**2 + hy**2) / 2)

    surface = x**3 * y * t + x * y**2 - t**2 * x**2 + y**3
    noise = required_noise(surface, nu, lam)

    def shifted(expr, sign):
        return expr.subs({x: x + sign * lam * e1 * t,
                          y: y + sign * lam * e2 * t}, simultaneous=True)

    gain = lam * (e1**2 + e2**2) * t / 2
    plane = e1 * x + e2 * y
    tilted = shifted(surface, 1) + plane + gain
    assert sp.expand(required_noise(tilted, nu, lam) - shifted(noise, 1)) == 0

    # The opposite shift must fail; omitting the gain costs only order eps^2.
    wrong = shifted(surface, -1) + plane + gain
    assert sp.expand(required_noise(wrong, nu, lam) - shifted(noise, -1)) != 0
    first_order = shifted(surface, 1) + plane
    defect = sp.expand(required_noise(first_order, nu, lam) - shifted(noise, 1))
    assert sp.expand(defect + lam * (e1**2 + e2**2) / 2) == 0

    # Rescaling with exponents whose sum is deliberately not two.
    b, alpha, z = sp.Integer(4), sp.Rational(1, 2), sp.Integer(3)
    zoom = {x: b * x, y: b * y, t: b**z * t}
    rescaled = b**(-alpha) * surface.subs(zoom, simultaneous=True)
    left = required_noise(rescaled, nu * b**(z - 2), lam * b**(alpha + z - 2))
    right = b**(z - alpha) * noise.subs(zoom, simultaneous=True)
    assert sp.expand(left - right) == 0

    # Which local velocity laws are compatible with the tilt?
    slope, eps, curvature = sp.symbols("slope eps curvature")
    a = sp.symbols("a0:5")
    c = sp.symbols("c0:3")

    def velocity(s):
        return (sum(a[n] * s**n for n in range(5))
                + curvature * sum(c[n] * s**n for n in range(3)))

    condition = sp.expand(velocity(slope + eps) - velocity(slope)
                          - lam * eps * slope - lam * eps**2 / 2)
    equations = sp.Poly(condition, slope, eps, curvature).coeffs()
    unknowns = list(a[1:]) + list(c[1:])
    solution = sp.solve(equations, unknowns, dict=True)[0]
    assert sp.simplify(solution[a[2]] - lam / 2) == 0
    assert all(solution[q] == 0 for q in unknowns if q != a[2])


symbolic_tests()

# ---------- stochastic KPZ equation, one dimension, period 2*pi ----------
NU, LAM, TILT = 1.0, 2.0, 2.0
MODES, GRID, REPLICAS = 6, 20, 250   # GRID > 3*MODES prevents aliasing
SLOPE_POWER = 1.0                    # D/(NU*2*pi)
DT, BURN, DURATION, LAG = 0.004, 3.0, 12.0, 0.4
MEMORY = 0.5


def simulate_kpz(memory, seed):
    """Return velocities, slope variances and lagged mode correlations
    for an untilted and a tilted ensemble with independent noise."""
    rng = np.random.default_rng(seed)
    k = np.arange(MODES + 1)
    tilt = np.repeat([0.0, TILT], REPLICAS)[:, None]
    shape = (2 * REPLICAS, MODES + 1)
    decay = np.exp(-NU * k**2 * DT)
    kick_size = np.zeros(MODES + 1)
    kick_size[1:] = np.sqrt(SLOPE_POWER * (1 - decay[1:]**2)) / k[1:]

    def complex_normal():
        pair = rng.standard_normal(shape + (2,))
        return (pair[..., 0] + 1j * pair[..., 1]) / np.sqrt(2)

    def nonlinear(g):
        spectrum = np.zeros((shape[0], GRID // 2 + 1), complex)
        spectrum[:, :MODES + 1] = 1j * k * g * GRID
        slope = np.fft.irfft(spectrum, n=GRID, axis=1)
        rate = 0.5 * LAM * (tilt + slope)**2
        return np.fft.rfft(rate, axis=1)[:, :MODES + 1] / GRID

    g = np.zeros(shape, complex)
    force = 0.0
    if memory > 0:
        force_size = np.full(MODES + 1, np.sqrt(SLOPE_POWER * NU / memory))
        force_size[0] = 0.0
        keep = np.exp(-DT / memory)
        force = force_size * complex_normal()
    burn_steps = round(BURN / DT)
    all_steps = round((BURN + DURATION) / DT)
    stride = 10
    first_mode, slope_squares = [], []
    for step in range(all_steps):
        if step == burn_steps:
            start_height = g[:, 0].real.copy()
        if step >= burn_steps and (step - burn_steps) % stride == 0:
            first_mode.append(g[:, 1].copy())
            slope_squares.append(2 * np.sum(k**2 * np.abs(g)**2, axis=1))
        if memory > 0:
            kick = 0.0
            next_force = (keep * force + np.sqrt(1 - keep**2)
                          * force_size * complex_normal())
        else:
            kick = kick_size * complex_normal()
            next_force = 0.0
        rate = nonlinear(g) + force
        trial = decay * (g + DT * rate) + kick
        g = (decay * (g + 0.5 * DT * rate)
             + 0.5 * DT * (nonlinear(trial) + next_force) + kick)
        force = next_force
    speed = (g[:, 0].real - start_height) / DURATION
    record = np.array(first_mode)
    lag = round(LAG / (DT * stride))
    product = record[lag:] * np.conj(record[:-lag])
    power = np.abs(record)**2
    groups = (slice(0, REPLICAS), slice(REPLICAS, None))
    speeds = np.array([speed[s].mean() for s in groups])
    variances = np.array([np.array(slope_squares)[:, s].mean() for s in groups])
    correlations = np.array([product[:, s].mean() / power[:, s].mean()
                             for s in groups])
    return speeds, variances, correlations


white_speed, white_slope, white_corr = simulate_kpz(0.0, 11)
memory_speed, memory_slope, memory_corr = simulate_kpz(MEMORY, 12)
expected_gain = LAM * TILT**2 / 2
white_gain = white_speed[1] - white_speed[0]
memory_gain = memory_speed[1] - memory_speed[0]
white_drift = np.angle(white_corr[1]) / (TILT * LAG)
memory_drift = np.angle(memory_corr[1]) / (TILT * LAG)
decay_rate = np.mean(-np.log(np.abs(white_corr)) / LAG)
flat_spectrum_slope = 2 * MODES * SLOPE_POWER

# Tolerances cover sampling errors of finite ensembles and the time step.
assert abs(white_gain - expected_gain) < 0.3
assert abs(white_drift / LAM - 1) < 0.05
assert np.all(np.abs(white_slope / flat_spectrum_slope - 1) < 0.05)
assert decay_rate > 1.15 * NU
assert abs(memory_gain - expected_gain) > 0.3
assert abs(memory_drift / LAM - 1) > 0.10


# ---------- lattice growth: exponents measured separately ----------
def lattice_widths(replicas, length, sample_times, removal, seed):
    """Neighbouring heights differ by one. Minima fill with probability 1/2;
    with removal, maxima also empty with probability 1/2."""
    rng = np.random.default_rng(seed)
    even = np.zeros((replicas, length // 2), np.int16)
    odd = np.ones_like(even)

    def update(site, left, right):
        bits = np.frombuffer(rng.bytes(site.size // 8), np.uint8)
        coin = np.unpackbits(bits).view(bool).reshape(site.shape)
        level = left == right
        fill = level & (site < left) & coin
        if removal:
            empty = level & (site > left) & ~coin
            site -= 2 * empty.astype(np.int16)
        site += 2 * fill.astype(np.int16)

    samples = []
    wanted = set(sample_times)
    for sweep in range(1, max(sample_times) + 1):
        update(even, np.roll(odd, 1, axis=1), odd)
        update(odd, even, np.roll(even, -1, axis=1))
        if sweep in wanted:
            samples.append(np.var(even, axis=1).mean())
    return np.array(samples)


GROWTH_TIMES = (10, 80, 640)
SMALL, LARGE = 32, 128


def measured_exponents(removal, seed):
    widths = lattice_widths(1, 2**19, GROWTH_TIMES, removal, seed)
    # Differences remove a time-independent microscopic width.
    increments = np.diff(widths)
    beta = np.log(increments[1] / increments[0]) / (2 * np.log(8))
    small = lattice_widths(1000, SMALL, range(300, 1001, 50),
                           removal, seed + 1).mean()
    large = lattice_widths(500, LARGE, range(1200, 2401, 50),
                           removal, seed + 2).mean()
    alpha = np.log(large / small) / (2 * np.log(LARGE / SMALL))
    return alpha, beta, alpha / beta


kpz_alpha, kpz_beta, kpz_z = measured_exponents(False, 21)
lin_alpha, lin_beta, lin_z = measured_exponents(True, 31)
assert abs(kpz_alpha - 0.5) < 0.04
assert abs(kpz_alpha + kpz_z - 2.0) < 0.15
assert abs(lin_alpha + lin_z - 2.5) < 0.25

# ---------- HfO2 film: rough typical or round inputs ----------
growth_rate = 0.1       # nm/s; equals lam for growth along the local normal
thickness = 100.0       # nm
tilt_degrees = 2.0
density = 9.0           # g/cm3
molar_mass = 210.49     # g/mol
smoothing = 0.05        # nm2/s
cutoff = 1.0            # nm
film_time = thickness / growth_rate
film_slope = np.tan(np.radians(tilt_degrees))
unit_volume = molar_mass / (density * constants.N_A) * 1e21
noise_strength = growth_rate * unit_volume / 2

# Random arrivals, counted directly, test the noise strength.
cell_area, count_time = 100.0, 100.0
rng = np.random.default_rng(41)
counts = rng.poisson(growth_rate * cell_area * count_time / unit_volume, 200000)
height_variance = np.var(counts * unit_volume / cell_area)
assert abs(height_variance * cell_area / (2 * noise_strength * count_time)
           - 1) < 0.02

side_shift = growth_rate * film_slope * film_time
height_gain = growth_rate * film_slope**2 * film_time / 2
full_shift = thickness * film_slope / np.sqrt(1 + film_slope**2)
full_gain = thickness * (np.sqrt(1 + film_slope**2) - 1)
shift_error = side_shift / full_shift - 1
gain_error = height_gain / full_gain - 1
assert abs(shift_error) < 0.01 and abs(gain_error) < 0.01


def mode_power(k, time):
    """Linear-equation height spectrum after growth from a flat surface."""
    return (-noise_strength * np.expm1(-2 * smoothing * k**2 * time)
            / (smoothing * k**2))


# Step the noisy linear mode's variance directly from its equation of motion.
test_k, test_time, test_steps = 1.0, 10.0, 20000
small_step, variance = test_time / test_steps, 0.0
for _ in range(test_steps):
    variance = ((1 - smoothing * test_k**2 * small_step)**2 * variance
                + 2 * noise_strength * small_step)
assert abs(variance / mode_power(test_k, test_time) - 1) < 1e-3

k_max = np.pi / cutoff
width_squared = quad(lambda k: k * mode_power(k, film_time) / (2 * np.pi),
                     0, k_max, limit=200)[0]
slope_squared = quad(lambda k: k**3 * mode_power(k, film_time) / (2 * np.pi),
                     0, k_max, limit=200)[0]
film_width = np.sqrt(width_squared)
nonlinear_ratio = growth_rate * film_width / (2 * smoothing)
# The squared length of a two-component Gaussian slope is exponential.
full_excess = quad(lambda q: np.exp(-q)
                   * (np.sqrt(1 + slope_squared * q) - 1), 0, 50)[0]
rough_slope_error = slope_squared / 2 / full_excess - 1
layer_time = unit_volume**(1 / 3) / growth_rate
memory_shift = growth_rate * film_slope * layer_time
memory_phase = k_max * memory_shift

# ---------- results ----------
print("KPZ simulation, dimensionless: nu, lam, tilt =", NU, LAM, TILT)
print(f"Modes kept: {MODES}; replicas per tilt: {REPLICAS}")
print(f"Correlation lag: {LAG}; noise memory in control: {MEMORY}")
print(f"Predicted velocity gain: {expected_gain:.3f}")
print(f"White noise, measured velocity gain: {white_gain:.3f}")
print(f"White noise, lam from correlation drift: {white_drift:.3f}")
print(f"White noise, decay rate of mode 1: {decay_rate:.3f}")
print(f"Linear decay rate of mode 1: {NU:.3f}")
print(f"Flat-spectrum slope variance: {flat_spectrum_slope:.3f}")
print(f"Measured slope variance, untilted: {white_slope[0]:.3f}")
print(f"Measured slope variance, tilted: {white_slope[1]:.3f}")
print(f"Noise with memory, velocity gain: {memory_gain:.3f}")
print(f"Noise with memory, apparent lam: {memory_drift:.3f}")
print(f"Lattice sizes for alpha: {SMALL}, {LARGE} sites")
print("Lattice times for beta:", GROWTH_TIMES, "sweeps")
print(f"Deposition only: alpha={kpz_alpha:.3f}, beta={kpz_beta:.3f}")
print(f"Deposition only: z={kpz_z:.3f}, alpha+z={kpz_alpha+kpz_z:.3f}")
print(f"Balanced: alpha={lin_alpha:.3f}, beta={lin_beta:.3f}")
print(f"Balanced: z={lin_z:.3f}, alpha+z={lin_alpha+lin_z:.3f}")
print(f"HfO2 growth rate = lam: {growth_rate:.3f} nm/s")
print(f"HfO2 thickness: {thickness:.1f} nm; time: {film_time:.0f} s")
print(f"HfO2 tilt: {tilt_degrees:.1f} degrees; slope: {film_slope:.5f}")
print(f"HfO2 film density: {density:.1f} g/cm3")
print(f"HfO2 molar mass: {molar_mass:.2f} g/mol")
print(f"HfO2 formula-unit volume: {unit_volume:.5f} nm3")
print(f"Noise strength D: {noise_strength:.6f} nm4/s")
print(f"Smoothing nu: {smoothing:.3f} nm2/s; cutoff: {cutoff:.1f} nm")
print(f"Sideways shift: {side_shift:.3f} nm")
print(f"Extra height from tilt: {height_gain:.5f} nm")
print(f"Small-slope error of shift, smooth plane: {100*shift_error:.4f} %")
print(f"Small-slope error of extra height, smooth plane: {100*gain_error:.4f} %")
print(f"Linear-theory rms roughness w: {film_width:.4f} nm")
print(f"Linear-theory rms slope: {np.sqrt(slope_squared):.4f}")
print(f"Small-slope error of extra growth rate due to roughness: {100*rough_slope_error:.3f} %")
print(f"One-layer growth time: {layer_time:.3f} s")
print(f"Shift during one-layer time: {memory_shift:.5f} nm")
print(f"Noise-memory phase at cutoff: {memory_phase:.4f} rad")
print(f"Nonlinear/smoothing ratio lam*w/(2*nu): {nonlinear_ratio:.4f}")
print("OK")
```

Printed output:

```
KPZ simulation, dimensionless: nu, lam, tilt = 1.0 2.0 2.0
Modes kept: 6; replicas per tilt: 250
Correlation lag: 0.4; noise memory in control: 0.5
Predicted velocity gain: 4.000
White noise, measured velocity gain: 3.977
White noise, lam from correlation drift: 2.015
White noise, decay rate of mode 1: 1.892
Linear decay rate of mode 1: 1.000
Flat-spectrum slope variance: 12.000
Measured slope variance, untilted: 12.076
Measured slope variance, tilted: 12.039
Noise with memory, velocity gain: 2.922
Noise with memory, apparent lam: 1.095
Lattice sizes for alpha: 32, 128 sites
Lattice times for beta: (10, 80, 640) sweeps
Deposition only: alpha=0.492, beta=0.335
Deposition only: z=1.469, alpha+z=1.961
Balanced: alpha=0.496, beta=0.249
Balanced: z=1.993, alpha+z=2.489
HfO2 growth rate = lam: 0.100 nm/s
HfO2 thickness: 100.0 nm; time: 1000 s
HfO2 tilt: 2.0 degrees; slope: 0.03492
HfO2 film density: 9.0 g/cm3
HfO2 molar mass: 210.49 g/mol
HfO2 formula-unit volume: 0.03884 nm3
Noise strength D: 0.001942 nm4/s
Smoothing nu: 0.050 nm2/s; cutoff: 1.0 nm
Sideways shift: 3.492 nm
Extra height from tilt: 0.06097 nm
Small-slope error of shift, smooth plane: 0.0610 %
Small-slope error of extra height, smooth plane: 0.0305 %
Linear-theory rms roughness w: 0.1520 nm
Linear-theory rms slope: 0.1746
Small-slope error of extra growth rate due to roughness: 1.480 %
One-layer growth time: 3.386 s
Shift during one-layer time: 0.01183 nm
Noise-memory phase at cutoff: 0.0372 rad
Nonlinear/smoothing ratio lam*w/(2*nu): 0.1520
OK
```
